# Thickness-dependent strain in the intercept of magnetic anisotropy plots: a numerical check

```python
# Result under test: for a magnetic film with areal anisotropy y(t) = K_eff*t,
# the straight-line intercept is K_i + C*f*t_c when misfit strain relaxes as 1/t,
# and K_i only when the strain is constant. No magnetic dead layer is present.
# K_eff > 0: perpendicular easy axis. K_i: interface anisotropy of both faces.
# f: misfit; t_c: critical thickness; C: magnetoelastic anisotropy per unit strain.
# Example: uncapped Ni on Cu(001), rough room-temperature parameters, SI inside.
import numpy as np
from scipy.constants import mu_0
from scipy.optimize import minimize_scalar, brentq

nm = 1e-9
a_film, a_sub = 0.3524*nm, 0.3615*nm
c11, c12 = 250e9, 150e9
shear, poisson = 76e9, 0.31
lam100 = -50e-6
Ms = 0.49e6
K_i = -0.4e-3

misfit = (a_sub - a_film)/a_film
B1 = -1.5*lam100*(c11 - c12)
C = B1*(1 + 2*c12/c11)
Y = c11 + c12 - 2*c12**2/c11
K_shape = mu_0*Ms**2/2
self_term = B1**2/(2*c11)
b = a_film/np.sqrt(2)
b_par = b/2                      # edge component in the plane, 60-degree type
W0 = shear*b**2*(1 - poisson/4)/(4*np.pi*(1 - poisson))


def line_energy_log(t):
    return W0*(np.log(t/b) + 1)


t_c = brentq(lambda t: misfit*Y*b_par*t - line_energy_log(t), b, 20*nm,
             xtol=1e-18)
W_const = line_energy_log(t_c)


def elastic(e, ezz):
    return 0.5*c11*(2*e**2 + ezz**2) + c12*(e**2 + 2*e*ezz)


def minimum_over_ezz(e, perpendicular):
    """Least energy density for clamped in-plane strain and a free top face."""
    def energy(ezz):
        return elastic(e, ezz) + B1*(ezz if perpendicular else e)
    return minimize_scalar(energy, bounds=(-0.1, 0.1), method="bounded",
                           options={"xatol": 1e-12}).fun


def K_magnetoelastic(e):
    return minimum_over_ezz(e, False) - minimum_over_ezz(e, True)


def relaxed_strain(t, W):
    """Minimize elastic plus dislocation energy per area over the strain."""
    def energy(x):
        e = x*misfit
        ezz = -2*c12/c11*e
        return elastic(e, ezz)*t + 2*W*(misfit - e)/b_par
    return misfit*minimize_scalar(energy, bounds=(0, 1), method="bounded",
                                  options={"xatol": 1e-10}).x


def areal(t, e):
    return K_i + t*(K_magnetoelastic(e) - K_shape)


def line_fit(t, y):
    slope, intercept = np.polyfit(t/nm, y, 1)
    residual = y - (slope*t/nm + intercept)
    r2 = 1 - np.sum(residual**2)/np.sum((y - y.mean())**2)
    return intercept, slope/nm, r2


# Magnetostriction of a free crystal, from its elastic equilibrium
stiffness = c12*np.ones((3, 3)) + (c11 - c12)*np.eye(3)
free = np.linalg.solve(stiffness, -B1*np.array([2, -1, -1])/3)
assert np.isclose(free[0], lam100, rtol=1e-10)

# Film anisotropy from direct minimization against the closed form
for e in (0.003, 0.01, misfit):
    assert np.isclose(K_magnetoelastic(e), C*e + self_term, rtol=1e-6)

# Strain from energy minimization against the coherent and 1/t laws
thin = np.linspace(0.8, 2.0, 7)*nm
thick = np.linspace(3.0, 10.0, 15)*nm
e_thin = np.array([relaxed_strain(t, W_const) for t in thin])
e_thick = np.array([relaxed_strain(t, W_const) for t in thick])
assert thin[-1] < t_c < thick[0]
assert np.allclose(e_thin, misfit, rtol=1e-5)
assert np.allclose(e_thick, misfit*t_c/thick, rtol=1e-5)

# Straight-line fits of the two ranges
y_thin = np.array([areal(t, e) for t, e in zip(thin, e_thin)])
y_thick = np.array([areal(t, e) for t, e in zip(thick, e_thick)])
i_thin, s_thin, r_thin = line_fit(thin, y_thin)
i_thick, s_thick, r_thick = line_fit(thick, y_thick)
shift = C*misfit*t_c
assert abs(i_thin - K_i) < 1e-4*shift
assert abs(i_thick - (K_i + shift)) < 1e-4*shift
assert np.isclose(s_thin, C*misfit - K_shape + self_term, rtol=1e-4)
assert np.isclose(s_thick, -K_shape + self_term, rtol=1e-4)
assert K_i < 0 < i_thick

# Correction with known coupling and measured strain
i_corrected = line_fit(thick, y_thick - C*e_thick*thick)[0]
assert abs(i_corrected - K_i) < 1e-4*shift


# Can K_i and the coupling be fitted together?
def design(t, e):
    return np.column_stack([np.ones_like(t), t/(5*nm), t*e/(t_c*misfit)])


t_all, e_all = np.r_[thin, thick], np.r_[e_thin, e_thick]
y_all = np.r_[y_thin, y_thick]
cond_thick = np.linalg.cond(design(thick, e_thick))
cond_all = np.linalg.cond(design(t_all, e_all))
joint = np.linalg.lstsq(design(t_all, e_all), y_all, rcond=None)[0]
C_joint = joint[2]/(t_c*misfit)
assert cond_thick > 1e5 and cond_all < 100
assert abs(joint[0] - K_i) < 1e-3*shift and np.isclose(C_joint, C, rtol=1e-3)


# Logarithmic line energy: local intercept by finite difference
def areal_log(t):
    return areal(t, relaxed_strain(t, line_energy_log(t)))


A = W0/(b_par*Y)
local = []
for t in (4*nm, 8*nm):
    h = 0.01*nm
    tangent = areal_log(t) - t*(areal_log(t+h) - areal_log(t-h))/(2*h)
    assert abs(tangent - (K_i + C*A*np.log(t/b))) < 1e-4*shift
    local.append(tangent)
i_log, s_log, r_log = line_fit(thick, np.array([areal_log(t) for t in thick]))

# Slower relaxation and strain-dependent coupling (assumed forms)
e_slow = misfit*(t_c/thick)**(2/3)
y_slow = np.array([areal(t, e) for t, e in zip(thick, e_slow)])
i_slow, s_slow, r_slow = line_fit(thick, y_slow)
weakening = 0.2
y_weak = y_thick - weakening*C*e_thick**2/misfit*thick
i_weak, s_weak, r_weak = line_fit(thick, y_weak)
assert min(i_log, i_slow, i_weak) > 0


# Shape anisotropy from point dipoles on fcc(001) layers, as a fraction of
# the continuum value per layer; lengths in units of the in-plane spacing
def layer_coupling(n, R=250.0):
    g = np.arange(-252, 253) + 0.5*(n % 2)
    rho2 = g[:, None]**2 + g[None, :]**2
    z2 = n**2/2
    keep = (rho2 <= R**2) & (rho2 + z2 > 1e-9)
    p = rho2[keep]
    total = np.sum(1.5*(p - 2*z2)/(p + z2)**2.5)
    total += 3*np.pi*R**2/(R**2 + z2)**1.5
    return total/np.sqrt(2)/(4*np.pi)


j = [layer_coupling(n) for n in range(4)]
bulk_sum = j[0] + 2*sum(j[1:])
assert abs(bulk_sum - 1) < 1e-3
dipole_shift = K_shape*(a_film/2)*2*sum(n*j[n] for n in range(1, 4))

# Other effects, with rough or assumed inputs
K1_cubic = -5e3
thermal_K = C*(16.5e-6 - 13.4e-6)*100
m_ratio = 0.9
shift_hot = shift*m_ratio**3
dead_equiv = shift/K_shape
assert dead_equiv > thick[0]
t_low = -K_i/s_thin
t_high = -i_thick/s_thick
assert t_low < t_c < t_high

mJ, MJ = 1e3, 1e-6
print(f"Inputs: a_Ni {a_film/nm:.4f} nm, a_Cu {a_sub/nm:.4f} nm")
print(f"c11 {c11/1e9:.0f} GPa, c12 {c12/1e9:.0f} GPa, shear {shear/1e9:.0f} GPa")
print(f"Poisson ratio {poisson:.2f}, lambda100 {lam100*1e6:.0f} ppm")
print(f"Ms {Ms/1e6:.2f} MA/m, true K_i {K_i*mJ:.3f} mJ/m2")
print(f"Misfit f {misfit*100:.3f} %")
print(f"B1 {B1*MJ:.2f} MJ/m3, C {C*MJ:.2f} MJ/m3")
print(f"Biaxial modulus Y {Y/1e9:.1f} GPa")
print(f"Burgers length b {b/nm:.4f} nm, in-plane edge part {b_par/nm:.4f} nm")
print(f"W0 {W0*1e9:.4f} nJ/m, W at t_c {W_const*1e9:.4f} nJ/m")
print(f"Critical thickness t_c {t_c/nm:.3f} nm")
print(f"Shape term mu0 Ms^2/2 {K_shape*MJ:.4f} MJ/m3")
print(f"Coherent magnetoelastic term C f {C*misfit*MJ:.4f} MJ/m3")
print(f"Own-magnetostriction term {self_term:.1f} J/m3")
for t in np.array([1, 2, 3, 5, 10])*nm:
    e = relaxed_strain(t, W_const)
    y = areal(t, e)
    print(f"t {t/nm:.0f} nm: strain {e*100:.3f} %, "
          f"K_eff {y/t*MJ:.4f} MJ/m3, K_eff t {y*mJ:.4f} mJ/m2")
print(f"Coherent window {thin[0]/nm:.1f} to {thin[-1]/nm:.1f} nm: intercept "
      f"{i_thin*mJ:.4f} mJ/m2, slope {s_thin*MJ:.4f} MJ/m3")
print(f"Relaxed window {thick[0]/nm:.1f} to {thick[-1]/nm:.1f} nm: intercept "
      f"{i_thick*mJ:.4f} mJ/m2, slope {s_thick*MJ:.4f} MJ/m3")
print(f"R2 coherent {r_thin:.6f}, relaxed {r_thick:.6f}")
print(f"Strain shift C f t_c {shift*mJ:.4f} mJ/m2 = {shift*1e3:.4f} erg/cm2")
print(f"Perpendicular range {t_low/nm:.2f} to {t_high/nm:.2f} nm")
print(f"Dead layer that would mimic the shift {dead_equiv/nm:.2f} nm")
print(f"Intercept after strain correction {i_corrected*mJ:.4f} mJ/m2")
print(f"Condition number: relaxed only {cond_thick:.1e}, all {cond_all:.1f}")
print(f"Joint fit, all films: K_i {joint[0]*mJ:.4f} mJ/m2, "
      f"C {C_joint*MJ:.3f} MJ/m3")
print(f"Log line energy: local intercept at 4 nm {local[0]*mJ:.4f} mJ/m2, "
      f"at 8 nm {local[1]*mJ:.4f} mJ/m2")
for name, i, s, r in (("Log line energy", i_log, s_log, r_log),
                      ("Relaxation exponent 2/3", i_slow, s_slow, r_slow),
                      ("Coupling 20 % weaker at f", i_weak, s_weak, r_weak)):
    print(f"{name}: intercept {i*mJ:.4f} mJ/m2, "
          f"slope {s*MJ:.4f} MJ/m3, R2 {r:.4f}")
print(f"Dipole sum over layers / continuum {bulk_sum:.5f}")
print(f"Discrete-dipole intercept shift {dipole_shift*mJ:.4f} mJ/m2")
print(f"Cubic anisotropy K1 {K1_cubic/1e3:.1f} kJ/m3, "
      f"slope effect K1/4 {K1_cubic/4e3:.2f} kJ/m3")
print(f"Thermal misfit over 100 K: slope effect {thermal_K/1e3:.2f} kJ/m3")
print(f"At 400 K, assumed Ms ratio {m_ratio:.2f}: "
      f"strain shift {shift_hot*mJ:.4f} mJ/m2")
print("verified")
```

Running it gives:

```
Inputs: a_Ni 0.3524 nm, a_Cu 0.3615 nm
c11 250 GPa, c12 150 GPa, shear 76 GPa
Poisson ratio 0.31, lambda100 -50 ppm
Ms 0.49 MA/m, true K_i -0.400 mJ/m2
Misfit f 2.582 %
B1 7.50 MJ/m3, C 16.50 MJ/m3
Biaxial modulus Y 220.0 GPa
Burgers length b 0.2492 nm, in-plane edge part 0.1246 nm
W0 0.5021 nJ/m, W at t_c 1.6134 nJ/m
Critical thickness t_c 2.279 nm
Shape term mu0 Ms^2/2 0.1509 MJ/m3
Coherent magnetoelastic term C f 0.4261 MJ/m3
Own-magnetostriction term 112.5 J/m3
t 1 nm: strain 2.582 %, K_eff -0.1247 MJ/m3, K_eff t -0.1247 mJ/m2
t 2 nm: strain 2.582 %, K_eff 0.0753 MJ/m3, K_eff t 0.1507 mJ/m2
t 3 nm: strain 1.962 %, K_eff 0.0397 MJ/m3, K_eff t 0.1190 mJ/m2
t 5 nm: strain 1.177 %, K_eff -0.0365 MJ/m3, K_eff t -0.1825 mJ/m2
t 10 nm: strain 0.589 %, K_eff -0.0936 MJ/m3, K_eff t -0.9363 mJ/m2
Coherent window 0.8 to 2.0 nm: intercept -0.4000 mJ/m2, slope 0.2753 MJ/m3
Relaxed window 3.0 to 10.0 nm: intercept 0.5712 mJ/m2, slope -0.1507 MJ/m3
R2 coherent 1.000000, relaxed 1.000000
Strain shift C f t_c 0.9712 mJ/m2 = 0.9712 erg/cm2
Perpendicular range 1.45 to 3.79 nm
Dead layer that would mimic the shift 6.44 nm
Intercept after strain correction -0.4000 mJ/m2
Condition number: relaxed only 2.6e+08, all 14.9
Joint fit, all films: K_i -0.4000 mJ/m2, C 16.500 MJ/m3
Log line energy: local intercept at 4 nm 0.4389 mJ/m2, at 8 nm 0.6484 mJ/m2
Log line energy: intercept 0.5437 mJ/m2, slope -0.1007 MJ/m3, R2 0.9934
Relaxation exponent 2/3: intercept 0.4807 mJ/m2, slope -0.0772 MJ/m3, R2 0.9896
Coupling 20 % weaker at f: intercept 0.4078 mJ/m2, slope -0.1375 MJ/m3, R2 0.9989
Dipole sum over layers / continuum 1.00000
Discrete-dipole intercept shift 0.0062 mJ/m2
Cubic anisotropy K1 -5.0 kJ/m3, slope effect K1/4 -1.25 kJ/m3
Thermal misfit over 100 K: slope effect 5.12 kJ/m3
At 400 K, assumed Ms ratio 0.90: strain shift 0.7080 mJ/m2
verified
```
